# What is the probability that a stretch of a 1D Fermi gas is empty?

I am stuck on this problem:

> A uniform gas of $^{40}$K atoms (fermions of mass $m$ = 39.96 amu), all in one spin state, moves on an infinite line. Treat it as an ideal gas in grand-canonical equilibrium, with density $\rho$ = 2 µm⁻¹ and temperature $T$ = 60 nK. Find the probability $P_0$ of a hole, meaning that a given window of length $L$ = 1 µm contains no atom, and the variance of the number of atoms in the window. Repeat for $T=0$ at the same density.

My attempt: on a ring of circumference $\ell$, the plane wave $k$ is occupied with probability $f_k$, and its atom lies in the window with probability $L/\ell$. The occupations are independent, so

$$P_0=\prod_k\left(1-f_k\frac{L}{\ell}\right)\;\longrightarrow\; e^{-\rho L}\qquad(\ell\to\infty).$$

This is the Poisson result, with no trace of the temperature or of the Pauli principle. What went wrong, and what would change for bosons?

---

## Answer

The count is indeed distributed as a sum of independent yes/no variables, but their probabilities are the eigenvalues of the occupation operator restricted to the window. This follows from Klich's determinant formula, which I derive first.

Start with finitely many orbitals, with annihilation operators $c_i$. Upper signs refer to fermions and lower signs to bosons.

### 1. A trace on Fock space

For a one-particle matrix $A$, let $\Gamma(A)$ act on each $N$-particle sector as $A\otimes\cdots\otimes A$, and on the vacuum as 1. Then

$$\Gamma(A)\Gamma(A')=\Gamma(AA'),\qquad \Gamma(e^{a})=\exp\sum_{ij}a_{ij}c_i^\dagger c_j .$$

The second identity holds because the exponent acts as a sum of commuting copies of $a$, one for each particle.

By Schur's theorem there is an orthonormal basis in which $A$ is upper triangular, with its eigenvalues $\alpha_j$ on the diagonal. Acting on a state with occupations $N_j$, $\Gamma(A)$ returns that state times $\prod_j\alpha_j^{N_j}$, plus states with smaller $\sum_j jN_j$, which do not contribute to the trace. Summing over $N_j=0,1$ for fermions and $N_j=0,1,2,\dots$ for bosons gives

$$\operatorname{Tr}\Gamma(A)=\prod_j(1\pm\alpha_j)^{\pm1}=\det(1\pm A)^{\pm1}.\tag{1}$$

For bosons the geometric series require all $|\alpha_j|<1$.

### 2. The determinant formula

Let $h$ be the one-particle Hamiltonian, $\mu$ the chemical potential and $B=e^{-(h-\mu)/k_BT}$. The equilibrium state is $\Gamma(B)/\operatorname{Tr}\Gamma(B)$, and the occupation operator is

$$n=(1\pm B)^{-1}B .$$

For bosons take $\mu$ below the lowest level, so that $B$ times any unitary matrix has norm less than 1.

We count $Q=\sum_{ij}q_{ij}c_i^\dagger c_j$, with $q$ Hermitian. For real $\lambda$ we have $e^{i\lambda Q}=\Gamma(e^{i\lambda q})$, so (1) gives

$$\chi(\lambda)=\langle e^{i\lambda Q}\rangle=\left[\frac{\det(1\pm Be^{i\lambda q})}{\det(1\pm B)}\right]^{\pm1}.$$

Write $1\pm Be^{i\lambda q}=(1\pm B)\pm B(e^{i\lambda q}-1)$ and multiply from the left by $(1\pm B)^{-1}$. The result is **Klich's formula**,

$$\chi(\lambda)=\det\left[1\pm n\,(e^{i\lambda q}-1)\right]^{\pm1}.\tag{2}$$

No step required $q$ to commute with $n$.

### 3. Counting atoms in a window

Now let $q$ be the projector on the window, and put $z=e^{i\lambda}$. Since $q^2=q$, we have $e^{i\lambda q}-1=(z-1)q$. The identity $\det(1+XY)=\det(1+YX)$, with $X$ proportional to $nq$ and $Y=q$, then replaces $nq$ by the Hermitian operator $qnq$. In terms of its eigenvalues $\nu_j$,

$$\chi=\sum_{N}P_Nz^N=\prod_j\left[1\pm\nu_j(z-1)\right]^{\pm1},\tag{3}$$

where $P_N$ is the probability of finding $N$ atoms in the window. A product of generating functions describes a sum of independent variables:

- **Fermions.** Here $0\le n\le1$, so $0\le\nu_j\le1$. The factor $1-\nu_j+\nu_jz$ belongs to a Bernoulli variable that equals 1 with probability $\nu_j$.
- **Bosons.** Here $\nu_j\ge0$. The factor $(1+\nu_j-\nu_jz)^{-1}$ belongs to a geometric variable that equals $p=0,1,2,\dots$ with probability $\nu_j^p/(1+\nu_j)^{p+1}$.

Means and variances add, and the window is empty when every variable is zero:

$$\langle Q\rangle=\sum_j\nu_j,\qquad \operatorname{Var}Q=\sum_j\nu_j(1\mp\nu_j),\qquad P_0=\prod_j(1\mp\nu_j)^{\pm1}.\tag{4}$$

Because $1-\nu\le e^{-\nu}\le(1+\nu)^{-1}$ for $\nu\ge0$, at equal mean count

$$P_0^{\text{fermions}}\le e^{-\langle Q\rangle}\le P_0^{\text{bosons}}.$$

This also locates your error. For fermions $P_0=\det(1-nq)$, and your product results from keeping the diagonal elements $q_{kk}=L/\ell$ and dropping the others. For a window centred on the origin those are

$$q_{kk'}=\frac{2\sin[(k-k')L/2]}{\ell\,(k-k')},$$

which are of the same order in $1/\ell$ as the ones you kept.

### 4. The potassium gas

Take the line as the limit of a lattice ring whose spacing goes to zero and whose circumference goes to infinity. The operators $qnq$ are non-negative, and their kernels and traces converge. They therefore converge in trace norm, and (3) and (4) carry over. The limiting operator acts on $|x|\le L/2$ with the kernel $K(x-x')$, where

$$K(r)=\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,\frac{e^{ikr}}{e^{(\hbar^2k^2/2m-\mu)/k_BT}+1}.$$

Its trace is $LK(0)=\rho L$. The scales are:

- mean count $\langle Q\rangle=\rho L$ = 2
- Fermi wave number $k_F=\pi\rho$ = 6.28 µm⁻¹
- Fermi temperature $T_F=\hbar^2k_F^2/(2mk_B)$ = 240 nK
- reduced temperature $\theta=T/T_F$ = 0.250

With $u=k/k_F$ and $\eta=\mu/(k_BT_F)$,

$$K(r)=\rho\int_0^\infty\frac{\cos(k_Fru)}{e^{(u^2-\eta)/\theta}+1}\,du .\tag{5}$$

Solving $K(0)=\rho$ gives $\eta$ = 1.059, that is, $\mu/k_B$ = 254 nK. As $T\to0$ the Fermi function becomes a step at $u=1$, and

$$K(r)=\frac{\sin k_Fr}{\pi r}.\tag{6}$$

To find the $\nu_j$, replace the integral over the window by a quadrature with nodes $x_a$ and weights $w_a$, and diagonalise

$$M_{ab}=\sqrt{w_aw_b}\;K(x_a-x_b).$$

The weights are in µm and $K$ is in µm⁻¹, so $M$ is dimensionless. I use the substitution $x(t)=\frac L2\tanh\left(\frac\pi2\sinh t\right)$, with $x_a=x(a\delta)$, $w_a=\delta\,x'(a\delta)$, $\delta$ = 0.15 and $a=-17,\dots,17$. The integral (5) is done by the midpoint rule with 40 steps of width 0.075. The six largest eigenvalues are:

| $j$ | $\nu_j$ at 60 nK | $\nu_j$ at $T=0$ |
|---|---|---|
| 1 | 0.94613 | 0.98105 |
| 2 | 0.71193 | 0.74962 |
| 3 | 0.28524 | 0.24359 |
| 4 | 0.05119 | 0.02465 |
| 5 | 0.00512 | 0.00107 |
| 6 | 0.00037 | 0.00003 |

In each case the remaining eigenvalues sum to less than $10^{-3}$. Refining to 45 nodes with $\delta$ = 0.12, and to 52 midpoint steps of width 0.06, changes $P_0=\det(1-M)$ by less than one part in $10^5$.

The variance provides a check that needs no diagonalisation. By (4) it equals $\operatorname{Tr}(qnq)-\operatorname{Tr}(qnq)^2$, so

$$\operatorname{Var}Q=\rho L-2\int_0^L(L-r)\,K(r)^2\,dr .$$

With (6) this integral formula gives 0.4157, and the matrix gives 0.4157.

### 5. Result

| | $P_0$ | $\operatorname{Var}Q$ |
|---|---|---|
| Fermi gas at 60 nK | **0.0105** | **0.514** |
| Fermi gas at $T=0$ | **0.00350** | **0.416** |
| Poisson count with the same mean | 0.135 | 2 |

Your estimate of the hole probability is too large by a factor of 12.9 at 60 nK, and by a factor of 38.7 at $T=0$. Warming the gas from zero to 60 nK raises $P_0$ by a factor of 2.99. The most strongly occupied window mode contributes a factor of 2.84 to this, because its probability $1-\nu_1$ of being vacant rises from 0.0190 to 0.0539.